# Electron injection probability from the quantum yield of silicon photodissolution: test program

```python
"""
Result under test: silicon dissolves in four one-electron steps. The first
captures a hole; each later step injects an electron with probability p or
captures another hole with probability 1-p. The charge passed per hole is
    Q = 4/(4-3p),   so   p = 4(Q-1)/(3Q),   and Q = 2 gives p = 2/3.
Symbols: p injection probability, Q quantum yield, N holes used per atom,
h hole-capture rate per site, k injection rate of an intermediate,
x fraction of atoms that leave after two charges instead of four.
"""
from itertools import product
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def yield_formula(p):
    return 4 / (4 - 3 * p)


def p_formula(Q, valence=4.0):
    return valence * (1 - 1 / Q) / (valence - 1)


def paths(p, later_steps=3):
    """All histories of one atom: list of (probability, holes, charge)."""
    result = []
    for injected in product((0, 1), repeat=later_steps):
        weight, holes, charge = 1, 1, 1
        for inj in injected:
            weight = weight * (p if inj else 1 - p)
            holes += 0 if inj else 1
            charge += 1
        result.append((weight, holes, charge))
    return result


def mean_holes(p, later_steps=3):
    return sum(w * n for w, n, c in paths(p, later_steps))


# --- exact enumeration of the eight histories ---
ps = sp.symbols('p', positive=True)
charge_mean = sum(w * c for w, n, c in paths(ps))
Q_enumerated = sp.simplify(charge_mean / mean_holes(ps))
assert sp.simplify(Q_enumerated - yield_formula(ps)) == 0
roots = sp.solve(sp.Eq(Q_enumerated, 2), ps)
assert roots == [sp.Rational(2, 3)]
slope = 1 / sp.diff(Q_enumerated, ps).subs(ps, roots[0])
assert slope == sp.Rational(4, 3 * 2**2)


# --- follow the surface from one hole to the next ---
def hole_chain(p):
    """Return mean charge per hole, and charge started by a first hole."""
    T = np.zeros((4, 4))
    charge = np.zeros(4)
    for s in range(4):                    # s steps done when a hole arrives
        reach = 1.0                       # probability of reaching stage v
        for v in range(s + 1, 4):
            T[s, v] += reach * (1 - p)    # waits here for the next hole
            charge[s] += reach * (1 - p) * (v - s)
            reach *= p
        T[s, 0] += reach                  # atom leaves, fresh atom exposed
        charge[s] += reach * (4 - s)
    A = np.vstack([T.T - np.eye(4), np.ones(4)])
    stationary = np.linalg.lstsq(A, np.array([0, 0, 0, 0, 1.0]), rcond=None)[0]
    return stationary @ charge, charge[0]


for p in (0.05, 0.3, 2 / 3, 0.9):
    per_hole, first_hole = hole_chain(p)
    atomwise = sum(w * c / n for w, n, c in paths(p))
    assert abs(per_hole - yield_formula(p)) < 1e-10
    assert abs(first_hole - (1 + p + p**2 + p**3)) < 1e-12
    assert abs(atomwise - first_hole) < 1e-12
p_wrong = brentq(lambda q: sum(w * c / n for w, n, c in paths(q)) - 2, 0, 0.99)
Q_of_wrong = hole_chain(p_wrong)[0]
assert Q_of_wrong < 1.9

# --- correlated, unequal steps: only the sum of probabilities matters ---
rng = np.random.default_rng(4)
histories = np.array(list(product((0, 1), repeat=3)))
for _ in range(5):
    joint = rng.dirichlet(np.ones(8))
    marginals = joint @ histories
    assert np.max(np.abs(joint - np.prod(
        np.where(histories, marginals, 1 - marginals), axis=1))) > 1e-3
    holes = 1 + (1 - histories).sum(axis=1)
    assert abs(4 / (joint @ holes) - 4 / (4 - marginals.sum())) < 1e-12


# --- steady state of the surface rate equations ---
def kinetic_surface(h, k):
    """Return yield and hole flux per site from the occupations."""
    leave = np.array([h, h + k, h + k, h + k])
    M = -np.diag(leave)
    for s in range(4):
        M[(s + 1) % 4, s] += leave[s]
    A = np.vstack([M, np.ones(4)])
    occ = np.linalg.lstsq(A, np.array([0, 0, 0, 0, 1.0]), rcond=None)[0]
    hole_flux = h * occ.sum()
    injected_flux = k * occ[1:].sum()
    return (hole_flux + injected_flux) / hole_flux, hole_flux


for h, k in ((1.0, 2.0), (0.2, 3.0), (5.0, 1.0)):
    Qk, flux = kinetic_surface(h, k)
    assert abs(Qk - yield_formula(k / (k + h))) < 1e-10
    assert abs(flux - h) < 1e-10


# --- some atoms leaving after two charges ---
def mixed_yield(p, x):
    holes = (1 - x) * mean_holes(p) + x * mean_holes(p, 1)
    return (4 * (1 - x) + 2 * x) / holes


for x in (0.1, 0.2, 0.6):
    p_root = brentq(lambda q: mixed_yield(q, x) - 2, 0, 1)
    assert abs(p_root - p_formula(2, 4 - 2 * x)) < 1e-10
assert abs(mixed_yield(1.0, 1.0) - 2) < 1e-12

# --- worked example: chosen round inputs, rough regime of n-type Si ---
power = 1.0            # absorbed, mW/cm2
photon_energy = 2.0    # eV
current = 1.0          # mA/cm2
gap = 1.12             # eV, rough
lattice = 5.43         # angstrom, rough
hole_flux = power * 1e-3 / (photon_energy * const.e)     # 1/(cm2 s)
hole_current = hole_flux * const.e * 1e3                 # mA/cm2
Q = current / hole_current
p = p_formula(Q)
assert abs(hole_chain(p)[0] - Q) < 1e-10
assert photon_energy < 2 * gap
distribution = [sum(w for w, n, c in paths(p) if n == m) for m in range(1, 5)]
N_mean = mean_holes(p)
N_var = sum(w * (n - N_mean)**2 for w, n, c in paths(p))
assert abs(N_var - 3 * p * (1 - p)) < 1e-12

# diamond cell: sites on a 4x4x4 grid of quarter lattice constants
atoms_per_cell = sum(
    1 for r in product(range(4), repeat=3)
    if (all(c % 2 == 0 for c in r) and sum(r) % 4 == 0)
    or (all(c % 2 == 1 for c in r) and sum(r) % 4 == 3))
density = atoms_per_cell / (lattice * 1e-8)**3           # 1/cm3
atom_flux = current * 1e-3 / (4 * const.e)               # 1/(cm2 s)
assert abs(atom_flux / (hole_flux / N_mean) - 1) < 1e-10
etch = atom_flux / density * 1e7                         # nm/s
duration = 1000.0                                        # s

# --- neglected effects, one at a time ---
n_si, n_water = 3.9, 1.33
r, t = np.linalg.solve([[1, -1], [-n_water, -n_si]], [-1, -n_water])
reflectance = ((n_si - n_water) / (n_si + n_water))**2
assert abs(r**2 - reflectance) < 1e-12
Q_reflect = Q / (1 - reflectance)

absorb_len, depletion, diffusion = 2500.0, 800.0, 1.0e5  # nm
collected = 1 - np.exp(-depletion / absorb_len) / (1 + diffusion / absorb_len)
inside = quad(lambda z: np.exp(-z / absorb_len) / absorb_len, 0, depletion)[0]
beyond = quad(lambda z: np.exp(-z / absorb_len) / absorb_len
              * np.exp(-(z - depletion) / diffusion),
              depletion, depletion + 40 * absorb_len)[0]
assert abs(inside + beyond - collected) < 1e-7
Q_collect = Q / collected

dark = 0.01                                             # mA/cm2
Q_dark = (current - dark) / hole_current
x_two = 0.2
p_two = p_formula(Q, 4 - 2 * x_two)

ratio = p / (1 - p)                                     # k/h in the example
Q_bright = kinetic_surface(2.0, ratio)[0]
Q_dim = kinetic_surface(0.1, ratio)[0]
barrier, T1, T2 = 0.4, 298.0, 308.0                     # eV, K, K
kB = const.k / const.e
speedup = np.exp(barrier / kB * (1 / T1 - 1 / T2))
Q_warm = kinetic_surface(1.0, ratio * speedup)[0]


def show(label, value, fmt, unit=''):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("absorbed power", power, ".1f", "mW/cm2")
show("photon energy", photon_energy, ".1f", "eV")
show("photocurrent", current, ".2f", "mA/cm2")
show("hole flux", hole_flux, ".3e", "1/(cm2 s)")
show("hole current", hole_current, ".3f", "mA/cm2")
show("quantum yield Q", Q, ".3f", "charges per hole")
show("injection probability p", p, ".4f")
show("mean holes per atom", N_mean, ".3f")
show("mean injected electrons per atom", 4 - N_mean, ".3f")
for m, w in enumerate(distribution, 1):
    show(f"probability of {m} hole(s) per atom", w, ".4f")
show("variance of holes per atom", N_var, ".4f")
show("slope dp/dQ at Q=2", float(slope), ".4f")
show("change of p for Q error 0.1 (linear)", 0.1 * float(slope), ".4f")
show("charge started by first hole at this p", hole_chain(p)[1], ".4f")
show("wrong p from atom-by-atom average", p_wrong, ".4f")
show("true yield at that wrong p", Q_of_wrong, ".4f")
show("lattice constant (rough)", lattice, ".2f", "angstrom")
show("atoms per cubic cell", atoms_per_cell, "d")
show("silicon atom density", density, ".3e", "1/cm3")
show("dissolved atom flux", atom_flux, ".3e", "1/(cm2 s)")
show("etch rate", etch, ".4f", "nm/s")
show("etch rate converted", 10 * etch, ".3f", "angstrom/s")
show("etching time", duration, ".0f", "s")
show("depth, four charges per atom", etch * duration, ".1f", "nm")
show("depth, two charges per atom", 2 * etch * duration, ".1f", "nm")
show("twice the gap (rough)", 2 * gap, ".2f", "eV")
print(f"refractive indices Si, water (rough): {n_si}, {n_water}")
show("reflectance", reflectance, ".3f")
print(f"if power was incident: Q {Q_reflect:.3f}, p {p_formula(Q_reflect):.3f}")
print(f"absorption length, depletion width, diffusion length: "
      f"{absorb_len:.0f}, {depletion:.0f}, {diffusion:.0f} nm")
show("collected fraction of holes", collected, ".4f")
print(f"corrected for collection: Q {Q_collect:.3f}, "
      f"p {p_formula(Q_collect):.3f}")
show("dark current (assumed)", dark, ".2f", "mA/cm2")
print(f"corrected for dark current: Q {Q_dark:.3f}, p {p_formula(Q_dark):.3f}")
show("two-charge atom fraction (assumed)", x_two, ".1f")
show("p with that fraction at the same Q", p_two, ".4f")
show("rate ratio k/h", ratio, ".3f")
show("Q at twice the light", Q_bright, ".3f")
show("Q at one tenth of the light", Q_dim, ".3f")
show("injection barrier (assumed)", barrier, ".1f", "eV")
print(f"bath temperatures: {T1:.0f}, {T2:.0f} K")
show("injection speed-up on warming", speedup, ".3f")
print(f"warmer bath: Q {Q_warm:.3f}, p {p_formula(Q_warm):.3f}")
print("all good")
```

Printed output:

```
absorbed power: 1.0 mW/cm2
photon energy: 2.0 eV
photocurrent: 1.00 mA/cm2
hole flux: 3.121e+15 1/(cm2 s)
hole current: 0.500 mA/cm2
quantum yield Q: 2.000 charges per hole
injection probability p: 0.6667
mean holes per atom: 2.000
mean injected electrons per atom: 2.000
probability of 1 hole(s) per atom: 0.2963
probability of 2 hole(s) per atom: 0.4444
probability of 3 hole(s) per atom: 0.2222
probability of 4 hole(s) per atom: 0.0370
variance of holes per atom: 0.6667
slope dp/dQ at Q=2: 0.3333
change of p for Q error 0.1 (linear): 0.0333
charge started by first hole at this p: 2.4074
wrong p from atom-by-atom average: 0.5437
true yield at that wrong p: 1.6885
lattice constant (rough): 5.43 angstrom
atoms per cubic cell: 8
silicon atom density: 4.997e+22 1/cm3
dissolved atom flux: 1.560e+15 1/(cm2 s)
etch rate: 0.3123 nm/s
etch rate converted: 3.123 angstrom/s
etching time: 1000 s
depth, four charges per atom: 312.3 nm
depth, two charges per atom: 624.6 nm
twice the gap (rough): 2.24 eV
refractive indices Si, water (rough): 3.9, 1.33
reflectance: 0.241
if power was incident: Q 2.637, p 0.828
absorption length, depletion width, diffusion length: 2500, 800, 100000 nm
collected fraction of holes: 0.9823
corrected for collection: Q 2.036, p 0.678
dark current (assumed): 0.01 mA/cm2
corrected for dark current: Q 1.980, p 0.660
two-charge atom fraction (assumed): 0.2
p with that fraction at the same Q: 0.6923
rate ratio k/h: 2.000
Q at twice the light: 1.600
Q at one tenth of the light: 3.500
injection barrier (assumed): 0.4 eV
bath temperatures: 298, 308 K
injection speed-up on warming: 1.658
warmer bath: Q 2.360, p 0.768
all good
```
